# Polar decomposition of a two-terminal scattering matrix and its shared transmission eigenvalues

Consider a scatterer joined to a left and a right lead. At the energy of interest the left lead has $N_1$ propagating modes and the right lead has $N_2$; the two numbers may differ. Scattering is elastic and coherent, and no particles are lost. The vectors $a_1,a_2$ contain the amplitudes of waves travelling towards the scatterer in the left and right leads, and $b_1,b_2$ those of waves travelling away. The scattering matrix is defined by

$$
\begin{pmatrix}b_1\\b_2\end{pmatrix}
=S\begin{pmatrix}a_1\\a_2\end{pmatrix},\qquad
S=\begin{pmatrix}r&t'\\t&r'\end{pmatrix}.
$$

Thus $r$ and $t$ describe incidence from the left, $r'$ and $t'$ incidence from the right. Their sizes are $N_1\times N_1$ for $r$, $N_2\times N_1$ for $t$, $N_1\times N_2$ for $t'$ and $N_2\times N_2$ for $r'$. Evanescent modes may be present near the scatterer, but they decay along the leads and are not channels of $S$.

The amplitudes are flux normalized: a wave of unit amplitude carries unit particle current. In a continuum lead with coordinate $x$ increasing away from the scatterer, the longitudinal wave of one mode is

$$
\psi(x)=\frac{a\,e^{-iqx}+b\,e^{iqx}}{\sqrt v},\qquad v=\frac{\hbar q}{m}>0.
$$

Its outward current is

$$
\frac{\hbar}{m}\,\mathrm{Im}\,(\psi^*\partial_x\psi)
=|b|^2-|a|^2+\mathrm{Re}\left(a^*b\,e^{2iqx}-ab^*e^{-2iqx}\right)
=|b|^2-|a|^2 .
$$

The last bracket is a number minus its complex conjugate, so its real part vanishes. Different modes do not interfere in the total current, because their transverse functions are orthogonal. In a stationary state of a lossless system the net outward current far from the scatterer is zero. With $a=(a_1,a_2)^T$ and $b=Sa$, this says

$$
0=b^\dagger b-a^\dagger a=a^\dagger(S^\dagger S-1)a
$$

for every $a$. A Hermitian matrix whose quadratic form vanishes for every vector has no nonzero eigenvalue, and is therefore zero. Hence $S^\dagger S=1$. Since $S$ is square, its left inverse is also its right inverse, and $SS^\dagger=1$.

Written in blocks, the relations needed below are

$$
r^\dagger r+t^\dagger t=1,\qquad r^\dagger t'+t^\dagger r'=0,
$$

from $S^\dagger S=1$, and

$$
rr^\dagger+t't'^\dagger=1,\qquad
tt^\dagger+r'r'^\dagger=1,\qquad
rt^\dagger+t'r'^\dagger=0,
$$

from $SS^\dagger=1$. The aim is to compare the spectra of $tt^\dagger$, $t't'^\dagger$, $1-rr^\dagger$ and $1-r'r'^\dagger$. Two of the comparisons are already matrix identities:

$$
t't'^\dagger=1-rr^\dagger,\qquad tt^\dagger=1-r'r'^\dagger .
$$

What remains is to connect the two sides of the scatterer, whose matrices may have different sizes.

For any matrix $A$, the nonzero eigenvalues of $A^\dagger A$ and $AA^\dagger$ agree with their multiplicities. Indeed, if $A^\dagger Ax=\lambda x$ with $\lambda>0$, then

$$
AA^\dagger(Ax)=A(A^\dagger Ax)=\lambda(Ax).
$$

The vector $Ax$ is nonzero, since $\|Ax\|^2=\lambda\|x\|^2$. On the eigenspace of $\lambda$ the map $x\mapsto Ax$ has the inverse $y\mapsto A^\dagger y/\lambda$, so the two eigenspaces have equal dimension. If $A$ is square, the numbers of zero eigenvalues agree too.

Apply this first to $A=r$. The square matrices $rr^\dagger$ and $r^\dagger r$ have the same spectrum, and therefore so do $t't'^\dagger=1-rr^\dagger$ and $t^\dagger t=1-r^\dagger r$. Apply it next to $A=t$: the nonzero eigenvalues of $t^\dagger t$ are those of $tt^\dagger$. It follows that

$$
tt^\dagger,\qquad t't'^\dagger,\qquad 1-rr^\dagger,\qquad 1-r'r'^\dagger
$$

share all their nonzero eigenvalues, with multiplicity. An eigenvalue 1, which describes perfect transmission, is shared as well. If there are $M$ nonzero eigenvalues, the matrices of the left lead have $N_1-M$ zeros and those of the right lead $N_2-M$. Time-reversal symmetry has not been used.

This argument gives the spectra but not the relation between the eigenvectors. The polar decomposition supplies it. The aim is to find unitary matrices $U_1,V_1$ of size $N_1$ and $U_2,V_2$ of size $N_2$ that bring all four blocks to diagonal form together.

Begin with $r$. Diagonalize the nonnegative matrix $r^\dagger r=V_1^\dagger R_1^2V_1$, where $R_1=\mathrm{diag}(\rho_1,\ldots,\rho_{N_1})$ and $\rho_n\ge0$. Since $1-r^\dagger r=t^\dagger t$ is also nonnegative, $\rho_n\le1$. Define

$$
T_n=1-\rho_n^2,\qquad 0\le T_n\le1,
$$

and order the $T_n$ from largest to smallest. Let $e_n$ be the $n$th unit column vector. For $\rho_n>0$ the vectors $-rV_1^\dagger e_n/\rho_n$ are orthonormal, because

$$
(rV_1^\dagger e_m)^\dagger(rV_1^\dagger e_n)
=e_m^\dagger V_1r^\dagger rV_1^\dagger e_n=\rho_n^2\delta_{mn}.
$$

Use them as the corresponding columns of $U_1$, and fill any columns with $\rho_n=0$ so that $U_1$ is unitary. For those values $rV_1^\dagger e_n=0$, so in all cases $rV_1^\dagger=-U_1R_1$, or

$$
r=-U_1R_1V_1 .
$$

This is a singular value decomposition with a minus sign placed in front. The sign is a convention that will make the diagonal factor of $r'$ nonnegative in the final form.

Now consider $t$. From the first unitarity relation,

$$
V_1t^\dagger tV_1^\dagger=1-R_1^2=\mathrm{diag}(T_1,\ldots,T_{N_1}).
$$

The columns of $tV_1^\dagger$ are thus mutually orthogonal, with squared lengths $T_n$. Let $T_1,\ldots,T_M$ be the nonzero values. The vectors

$$
u_n=\frac{tV_1^\dagger e_n}{\sqrt{T_n}},\qquad n=1,\ldots,M,
$$

are orthonormal in a space of dimension $N_2$. Hence $M\le N_2$, and by construction $M\le N_1$. For $n>M$ the column $tV_1^\dagger e_n$ has zero length and vanishes. Complete the $u_n$ to an orthonormal basis and use it as the columns of $U_2$. If $\tau$ is the $N_2\times N_1$ matrix with $\tau_{nn}=\sqrt{T_n}$ for $n\le M$ and all other entries zero, then $tV_1^\dagger=U_2\tau$, and

$$
t=U_2\tau V_1 .
$$

The same can be done with the rows of $t'$. Since $t't'^\dagger=1-rr^\dagger=U_1(1-R_1^2)U_1^\dagger$,

$$
(U_1^\dagger t')(U_1^\dagger t')^\dagger=\mathrm{diag}(T_1,\ldots,T_{N_1}).
$$

The rows $w_n=e_n^\dagger U_1^\dagger t'/\sqrt{T_n}$ with $n\le M$ are orthonormal, and the rows of $U_1^\dagger t'$ with $n>M$ vanish. Complete the $w_n$ to the rows of a unitary $V_2$. Then

$$
t'=U_1\tau^TV_2 .
$$

All four unitary factors have now been introduced, and $r'$ has not yet been used to choose them. Write $r'=U_2XV_2$, which defines $X=U_2^\dagger r'V_2^\dagger$. The off-diagonal relation of $S^\dagger S=1$ becomes

$$
0=r^\dagger t'+t^\dagger r'
=V_1^\dagger\left(-R_1\tau^T+\tau^TX\right)V_2,
$$

where $U_1^\dagger U_1=1$ and $U_2^\dagger U_2=1$ were used. The off-diagonal relation of $SS^\dagger=1$ becomes

$$
0=rt^\dagger+t'r'^\dagger
=U_1\left(-R_1\tau^T+\tau^TX^\dagger\right)U_2^\dagger .
$$

Therefore $\tau^TX=R_1\tau^T$ and $\tau^TX^\dagger=R_1\tau^T$. Row $n\le M$ of the first equation reads

$$
\sqrt{T_n}\,X_{nm}=\rho_n\sqrt{T_n}\,\delta_{nm},
\qquad\text{so}\qquad X_{nm}=\rho_n\delta_{nm}.
$$

The second equation gives $X_{mn}^*=\rho_n\delta_{nm}$ in the same way. The first $M$ rows and the first $M$ columns of $X$ are thus fixed, and

$$
X=\begin{pmatrix}\mathrm{diag}(\rho_1,\ldots,\rho_M)&0\\0&Y\end{pmatrix}.
$$

The division was by nonzero $\sqrt{T_n}$, so closed channels cause no difficulty. The relation $tt^\dagger+r'r'^\dagger=1$ becomes $\tau\tau^T+XX^\dagger=1$. Its lower block is $YY^\dagger=1$, and the square matrix $Y$ is unitary.

There is still freedom in the last $N_2-M$ columns of $U_2$, which were an arbitrary completion. Replace $U_2$ by $U_2\,\mathrm{diag}(1_M,Y)$. The product $U_2\tau$ does not change, because the last $N_2-M$ rows of $\tau$ vanish, and $t'$ does not contain $U_2$. The matrix $X$ is multiplied from the left by $\mathrm{diag}(1_M,Y^\dagger)$, which turns $Y$ into the unit matrix. With the new $U_2$,

$$
r'=U_2R_2V_2,\qquad
R_2=\mathrm{diag}(\rho_1,\ldots,\rho_M,1,\ldots,1)=\sqrt{1-\tau\tau^T}.
$$

Likewise $R_1=\sqrt{1-\tau^T\tau}$. Collecting the blocks gives the polar decomposition

$$
S=
\begin{pmatrix}U_1&0\\0&U_2\end{pmatrix}
\begin{pmatrix}-R_1&\tau^T\\\tau&R_2\end{pmatrix}
\begin{pmatrix}V_1&0\\0&V_2\end{pmatrix}.
$$

The construction made no assumption about degeneracy and includes $T_n=0$ and $T_n=1$. The name reflects the separation of magnitudes from unitary factors. For instance, $r=-(U_1R_1U_1^\dagger)(U_1V_1)$ is, apart from its sign, a nonnegative Hermitian matrix times a unitary one.

The spectra can now be read from

$$
tt^\dagger=1-r'r'^\dagger=U_2\tau\tau^TU_2^\dagger,
\qquad
t't'^\dagger=1-rr^\dagger=U_1\tau^T\tau U_1^\dagger .
$$

Both diagonal matrices, $\tau\tau^T$ and $\tau^T\tau$, contain $T_1,\ldots,T_M$, padded with zeros to their respective sizes.

The factors also have a direct physical meaning. Send in the left-lead superposition $a_1=V_1^\dagger e_n$ with $n\le M$. The outgoing amplitudes are

$$
b_1=-\sqrt{1-T_n}\,U_1e_n,\qquad b_2=\sqrt{T_n}\,U_2e_n .
$$

Sending in $a_2=V_2^\dagger e_n$ from the right produces $b_1=\sqrt{T_n}\,U_1e_n$ and $b_2=\sqrt{1-T_n}\,U_2e_n$. The same two outgoing patterns occur, and the problem has split into independent two-port scatterers. These superpositions are the transmission eigenchannels. The outgoing pattern $U_1e_n$ need not resemble the incoming pattern $V_1^\dagger e_n$, so an eigenchannel is in general not a state that returns to its own initial mode mixture.

If $N_2>N_1$, then $M\le N_1$ leaves at least $N_2-N_1$ independent incoming states on the right that are fully reflected, whatever the scatterer does. The narrower set of modes limits the number of open eigenchannels. Exchanging the leads gives the corresponding statement for $N_1>N_2$.

For a general normalized input $a_1$ from the left, set $c=V_1a_1$. The transmission probability is

$$
P=a_1^\dagger t^\dagger t\,a_1=\sum_{n=1}^{N_1}T_n|c_n|^2,
\qquad \sum_n|c_n|^2=1.
$$

It is a weighted mean of the $T_n$ and lies between the smallest and largest of them. A lead mode has a transmission probability of this kind, which is generally not itself an eigenvalue.

The factors are not unique. Let $D_1,D_2$ be diagonal phase matrices with equal entries in the first $M$ positions. The replacements $U_j\to U_jD_j$ and $V_j\to D_j^\dagger V_j$ leave $S$ unchanged: diagonal matrices commute with $R_j$, and $D_1\tau^TD_2^\dagger=\tau^T$. Within a degenerate set with $0<T_n<1$, a common unitary rotation can take the place of the common phases. Printed eigenvectors therefore depend on a choice, while the $T_n$ do not.

Time-reversal symmetry ties the incoming factors to the outgoing ones. Take a spinless particle with a real Hamiltonian and real transverse modes. The complex conjugate of a stationary state is then also a stationary state, with incoming amplitudes $b^*$ and outgoing amplitudes $a^*$. From $a^*=Sb^*$ and $b=Sa$ it follows that $a=S^*b=S^*Sa$ for every $a$. Hence $S^*=S^{-1}=S^\dagger$, or $S=S^T$.

Suppose further that the singular values of $r$ are distinct, and those of $r'$ likewise. This excludes $|N_2-N_1|\ge2$, where the singular value 1 is repeated in the wider lead, so the following argument does not cover that case. Since $r=r^T$, one has $(rr^\dagger)^*=r^\dagger r$, that is,

$$
U_1^*R_1^2U_1^T=V_1^\dagger R_1^2V_1 .
$$

The unitary matrix $D_1=V_1U_1^*$ therefore commutes with $R_1^2$ and must be diagonal. So $V_1=D_1U_1^T$, and the same argument for $r'$ gives $V_2=D_2U_2^T$. The condition $t'=t^T$ then reads

$$
U_1\tau^TD_2U_2^T=U_1D_1\tau^TU_2^T,
$$

which makes the phases of $D_1$ and $D_2$ equal in the first $M$ positions. Choose equal square roots for these and replace $U_j$ by $U_jD_j^{1/2}$ and $V_j$ by $D_j^{-1/2}V_j$. This is an allowed phase change, and afterwards $V_j=U_j^T$. Conversely, $V_j=U_j^T$ makes $S$ symmetric because the middle factor is symmetric. Such a form is thus unavailable when $S\ne S^T$, although the four spectra still agree.

A lattice scatterer in a magnetic field shows this general case. The hopping magnitude $J$ is the unit of energy and $a$ now denotes the lattice spacing. A spinless particle moves on a region of three columns with four sites each. The site energies, in units of $J$ and from row 1 to row 4, are $(0.5,-0.3,0.8,0.1)$, $(-0.6,0.9,0.2,-0.4)$ and $(0.7,-0.2,0.3,-0.8)$ for the successive columns. Vertical bonds have matrix element $-J$. The matrix element from column $x+1$ to column $x$ in row $y$ is $-Je^{i(y-1)\phi}$ with $\phi=0.7$, so each plaquette inside the region carries this flux phase. The leads and their contact bonds have hopping $-J$ and no flux. The left lead joins the first three rows of column 1, and the right lead joins all four rows of column 3.

In a lead of width $W$, transverse mode $k$ has energy $\varepsilon_k=-2J\cos[\pi k/(W+1)]$, and

$$
E=\varepsilon_k-2J\cos(qa),\qquad
v_k=\frac{2Ja}{\hbar}\sin(qa)=\frac a\hbar\sqrt{4J^2-(E-\varepsilon_k)^2}.
$$

The current on a lattice bond follows from the change of $|\psi_j|^2$ under the Schrödinger equation and is $(2J/\hbar)\mathrm{Im}(\psi_j^*\psi_{j+1})$. For a sum of an incoming and an outgoing wave the interference terms in $\psi_j^*\psi_{j+1}$ are complex conjugates of each other, so they add to a real number and carry no current. Amplitudes multiplied by $\sqrt{v_k}$ are therefore flux normalized, up to a common constant, just as in the continuum.

At $E=-0.8J$ there are two propagating modes on the left and three on the right. The second left mode has $\varepsilon_2=0$, for example, and velocity $\sqrt{4-0.64}\,Ja/\hbar=1.833\,Ja/\hbar$. Matching the lattice wave function to the lead modes, evanescent ones included, gives a $5\times5$ matrix $S$ that is unitary to rounding error. The eigenvalues are

$$
tt^\dagger,\ 1-r'r'^\dagger:\quad 0.8809,\ 0.6768,\ 0,
$$

$$
t't'^\dagger,\ 1-rr^\dagger:\quad 0.8809,\ 0.6768 .
$$

A separate Green-function calculation gives the same two transmission eigenvalues. The largest entry of $|S-S^T|$ is 0.966, so the agreement does not come from a symmetric scattering matrix.

The corresponding diagonal entries are $\sqrt{T_n}=(0.9386,0.8227)$ and $\rho_n=(0.3451,0.5685)$. One element of each kind shows how the factors work together. The complex values below depend on conventions: amplitudes are taken at the first lead site, transverse mode $k$ is proportional to $\sin[\pi ky/(W+1)]$ in row $y$, and the free phases are fixed by making the first row of $U_1$ real and positive. For reflection from left mode 1 into itself,

$$
\begin{aligned}
r_{11}=&-0.7911(0.3451)(0.2333+0.7823i)\\
&-0.6117(0.5685)(0.5370+0.2124i)\\
\simeq&-0.250-0.287i,
\end{aligned}
$$

and for transmission from left mode 1 to right mode 1,

$$
\begin{aligned}
t_{11}=&(-0.5945-0.4678i)(0.9386)(0.2333+0.7823i)\\
&+(0.4312+0.4359i)(0.8227)(0.5370+0.2124i)\\
\simeq&\ 0.328-0.271i .
\end{aligned}
$$

Both agree with the directly computed $S$ within the rounding of the factors. The same column of $V_1$ enters both sums, as it must.

Its squared magnitudes are the weights of left mode 1 in the two eigenchannels, 0.666 and 0.334. The transmission probability of that mode is

$$
P_1=0.666(0.8809)+0.334(0.6768)\simeq0.81 .
$$

The direct values for the two left modes are 0.813 and 0.745. They lie between the two eigenvalues, and their sum, 1.558, equals $T_1+T_2$, since both are the trace of $t^\dagger t$.

The third right channel illustrates reflection forced by the mode count. Its incoming weights in the three right modes, from the last row of $V_2$, are 0.379, 0.086 and 0.535. Its outgoing weights, from the last column of $U_2$, are 0.052, 0.599 and 0.349. Nothing is transmitted, yet the reflected wave has a different mode composition. The full reflection follows from the mode count, while the change of composition comes from the flux: when $V_2=U_2^T$, the incoming pattern $V_2^\dagger e_n$ is the complex conjugate of the outgoing pattern $U_2e_n$, and the two sets of weights coincide.

With the flux removed, $S$ becomes symmetric to rounding error and the eigenvalues change to 0.949 and 0.597. The choice $V_j=U_j^T$ then reconstructs $S$, again to rounding error.

The agreement of all four spectra depends on current conservation. Adding $-0.3iJ$ to the energy of the site in column 2, row 2 makes it absorb particles. With the flux restored, the largest eigenvalues become 0.822 for $tt^\dagger$, 0.831 for $t't'^\dagger$, 0.894 for $1-rr^\dagger$ and 0.879 for $1-r'r'^\dagger$. The smallest eigenvalue of $1-r'r'^\dagger$ rises from zero to 0.124. Missing reflection now contains absorption as well as transmission, so it no longer measures transmission alone. The split between $tt^\dagger$ and $t't'^\dagger$ needs the flux as well. Without flux the Hamiltonian matrix stays symmetric despite the absorbing term, $t'=t^T$ still holds, and these two matrices keep their common nonzero eigenvalues.

Flux normalization matters even without absorption. If $v$ is the diagonal matrix of all mode velocities, the matrix of unnormalized amplitudes is $\tilde S=v^{-1/2}Sv^{1/2}$. Unitarity of $S$ then gives

$$
\tilde S^\dagger v\tilde S
=v^{1/2}S^\dagger Sv^{1/2}=v,
$$

which is current conservation in these variables but is not $\tilde S^\dagger\tilde S=1$. In the lossless example, the two nonzero eigenvalues formed from the unnormalized $t$ are 0.953 and 0.758, whereas those formed from the unnormalized $t'$ are 0.830 and 0.665. The scatterer is the same; the discrepancy comes from treating amplitudes in modes of different velocity as if equal squared magnitudes carried equal currents.

The numerical check also applies the construction to unitary matrices with several closed channels or with a perfectly transmitting channel, and to cases with more modes on the left than on the right. The only degenerate values in these tests are $T_n=0$; the shared multiplicity of nonzero values rests on the proof above.

## Numbers as computed

```
energy E = -0.8 J; flux phase per plaquette = 0.7 rad
site energies, column 1 (J): [ 0.5 -0.3  0.8  0.1]
site energies, column 2 (J): [-0.6  0.9  0.2 -0.4]
site energies, column 3 (J): [ 0.7 -0.2  0.3 -0.8]
propagating modes: left 2, right 3
left mode velocities (J a/hbar): 1.903350 1.833030
right mode velocities (J a/hbar): 1.825054 1.991705 1.410383
S row 1: -0.2504-0.2875i -0.0423+0.2198i -0.2469+0.5058i -0.1424+0.3101i +0.3494-0.4993i
S row 2: +0.2011+0.0373i +0.4522-0.0226i -0.1061+0.4456i +0.0828-0.7220i +0.1044-0.0656i
S row 3: +0.3276-0.2710i +0.7041+0.2862i +0.2122-0.2399i -0.0694+0.3385i +0.1352+0.0347i
S row 4: +0.2727+0.4513i -0.1056-0.1940i +0.2625-0.2105i +0.1546+0.0129i +0.5803-0.4463i
S row 5: +0.5027-0.3182i -0.2769-0.2041i +0.2382+0.4481i +0.4015+0.2252i +0.0202+0.2402i
largest unitarity error: 8.9e-16
eigenvalues of t t^+: 0.880884 0.676826 0.000000
eigenvalues of t' t'^+: 0.880884 0.676826
eigenvalues of 1 - r r^+: 0.880884 0.676826
eigenvalues of 1 - r' r'^+: 0.880884 0.676826 0.000000
Green-function transmission eigenvalues: 0.880884 0.676826
transmission of left lead modes: 0.812829 0.744882
sum of transmission eigenvalues: 1.557711
sqrt(T_n): 0.938554 0.822695
sqrt(1-T_n): 0.345131 0.568484
U1 row 1: +0.7911+0.0000i +0.6117+0.0000i
U1 row 2: +0.5275+0.3096i -0.6823-0.4004i
V1 row 1: +0.2333+0.7823i -0.5740-0.0636i
V1 row 2: +0.5370+0.2124i +0.5723-0.5822i
U2 row 1: -0.5945-0.4678i +0.4312+0.4359i +0.2240-0.0404i
U2 row 2: +0.5217-0.0036i +0.3584+0.0145i +0.5630-0.5312i
U2 row 3: +0.0429-0.3921i +0.1978-0.6755i +0.3186+0.4975i
V2 row 1: -0.1208+0.7118i -0.3116-0.1718i +0.3315-0.4922i
V2 row 2: -0.3125-0.0452i +0.1768+0.8697i +0.2051-0.2659i
V2 row 3: +0.6157+0.0000i +0.2910+0.0344i +0.7186+0.1367i
largest error of rebuilt S: 9.0e-16
largest entry of |S - S^T| with flux: 0.966184
largest entry of |S - S^T| at zero flux: 4.9e-16
zero-flux transmission eigenvalues: 0.949497 0.597349
error of symmetric form at zero flux: 1.1e-15
absorption: -0.3i J added at column 2, row 2
with absorption, t t^+: 0.821818 0.677349 0.000000
with absorption, t' t'^+: 0.830665 0.658500
with absorption, 1 - r r^+: 0.893558 0.677383
with absorption, 1 - r' r'^+: 0.878681 0.682733 0.123514
without flux factors, t t^+: 0.953296 0.757681 0.000000
without flux factors, t' t'^+: 0.830129 0.665076
without flux factors, 1 - r r^+: 0.880740 0.677218
without flux factors, 1 - r' r'^+: 0.890917 0.638023 0.025082
```
